# Plane-wave total energies and the choice of density in double counting, part 3

In a plane-wave Kohn-Sham calculation, $n_{\rm in}$ builds the potential $V_{\rm in}=V[n_{\rm in}]$ and the occupied orbitals return $n_{\rm out}$. The problem is which density to use in the double counting. Units are bohr and Ha; $\langle f,g\rangle=(\Omega/M)\sum_jf(\mathbf r_j)g(\mathbf r_j)$ on $M$ grid points. $E_{\rm Hxc}=E'_{\rm H}+E_{\rm xc}$ has derivative $V$ and symmetric kernel $K$:

$$V[n]=V_{\rm H}[n]+v_{\rm xc}(n),\qquad V_{\rm H}(\mathbf G)=\frac{4\pi n(\mathbf G)}{G^2}\ (\mathbf G\neq0),\qquad V_{\rm H}(0)=0.\tag{19}$$

$$K\delta n=V_{\rm H}[\delta n]+f_{\rm xc}(n)\,\delta n,\qquad f_{\rm xc}=\frac{dv_{\rm xc}}{dn}.\tag{20}$$

The band sum $B$ and the direct energy $E_{\rm dir}$, whose minimum is $E_0$ at $n_0$, obey

$$B\equiv2\sum_{v\mathbf k}w_{\mathbf k}\epsilon_{v\mathbf k}=T+E_{\rm nl}+E'_{\rm loc}[n_{\rm out}]+\langle V_{\rm in},n_{\rm out}\rangle.\tag{24}$$

$$E_{\rm dir}[\{c_{\rm out}\}]=B-\langle V_{\rm in},n_{\rm out}\rangle+E_{\rm Hxc}[n_{\rm out}]+E_{\rm fix}.\tag{25}$$

Here $T$, $E_{\rm nl}$, $E'_{\rm loc}$ are kinetic, nonlocal and local terms, $E_{\rm fix}$ is constant and $w_{\mathbf k}$ are weights. The estimates are

$$E[a,b,c]=B-\langle V[n_a],n_b\rangle+E_{\rm Hxc}[n_c]+E_{\rm fix},\qquad a,b,c\in\{{\rm in},{\rm out}\}.\tag{28}$$

$E_{\rm HF}$ (Harris-Foulkes) is (in,in,in), $E_{\rm KS}$ is (in,out,out), all-output is (out,out,out). For $n_{\rm in}=n_0+s\,\delta_{\rm in}$, $V_0=V[n_0]$, occupied $v$, empty $e$ and $\delta V_{ev}=\langle\delta V,\psi_e^*\psi_v\rangle$,

$$\frac{dB}{ds}=\Big\langle n_{\rm out}(s),\frac{dV_{\rm in}}{ds}\Big\rangle.\tag{30}$$

$$(\chi_0\,\delta V)(\mathbf r)=4\sum_{\mathbf k}w_{\mathbf k}\sum_{v,e}{\rm Re}\Big[\psi_v^*(\mathbf r)\psi_e(\mathbf r)\frac{\delta V_{ev}}{\epsilon_v-\epsilon_e}\Big].\tag{31}$$

$$\delta_{\rm out}=\chi_0K\delta_{\rm in},\qquad\Delta\equiv\delta_{\rm out}-\delta_{\rm in}=(\chi_0K-1)\,\delta_{\rm in}.\tag{32}$$

$$\frac{dE[a,b,c]}{ds}\Big|_0=\langle n_0,K(\delta_{\rm in}-\delta_a)\rangle+\langle V_0,\delta_c-\delta_b\rangle.\tag{33}$$

$\chi_0$ is symmetric and negative semidefinite. The slopes are combinations of

$$X=-\langle V_{\rm H}[n_0]+n_0f_{\rm xc},\Delta\rangle,\qquad Y=\langle V_{\rm H}[n_0]+v_{\rm xc},\Delta\rangle.\tag{34}$$

$$X+Y=\langle v_{\rm xc}-n_0f_{\rm xc},\Delta\rangle.\tag{35}$$

Only $E_{\rm HF}$ and $E_{\rm KS}$ are stationary in general; the proof assumed that $\chi_0K$ has no eigenvalue one.

The model crystal has a $5\times5.5\times8$ bohr cell, $N=2$, and ions of $Z_I=1$ at $(0.5,0.5,0.5)$ and $(2.0,1.5,3.5)$ bohr. Its local potential is $v_I=-Z_I\operatorname{erf}(r/\sqrt2r_I)/r+C_Ie^{-r^2/2r_I^2}$, with $r_1=0.8$, $r_2=0.6$ bohr, $C_1=-0.5$, $C_2=-1.0$ Ha. Ion 1 carries a Gaussian projector (0.7 bohr, 0.5 Ha). The cutoff is $E_{\rm cut}=6$ Ha, $G_{\max}=\sqrt{2E_{\rm cut}}$, with a $13\times15\times19$ grid and four $\mathbf k$ of weight 0.25. The pseudo-atom density is Gaussians of widths 1.2 and 1.0 bohr on the ions.

### Second order

For Harris-Foulkes the derivative can be taken exactly at any $s$. With dots for $d/ds$, (30) and the product rule give

$$\dot E_{\rm HF}=\langle n_{\rm out},\dot V_{\rm in}\rangle-\langle\dot V_{\rm in},n_{\rm in}\rangle-\langle V_{\rm in},\dot n_{\rm in}\rangle+\langle V[n_{\rm in}],\dot n_{\rm in}\rangle=\langle n_{\rm out}-n_{\rm in},\dot V_{\rm in}\rangle.\tag{36}$$

The last two terms cancel because $V_{\rm in}$ is the derivative of $E_{\rm Hxc}$ at $n_{\rm in}$. In the remaining bracket $n_{\rm out}-n_{\rm in}=s\Delta+O(s^2)$ and $\dot V_{\rm in}=K\delta_{\rm in}+O(s)$, so $\dot E_{\rm HF}=s\langle\Delta,K\delta_{\rm in}\rangle+O(s^2)$. Integrating from $s=0$, where $E_{\rm HF}=E_0$,

$$E_{\rm HF}-E_0=\tfrac12s^2\langle\delta_{\rm in},K\Delta\rangle+O(s^3).\tag{37}$$

Next let the common density be $n_\lambda=n_{\rm in}+\lambda\rho$ with the residual $\rho=n_{\rm out}-n_{\rm in}$, and call the energy $E_\lambda$, so that $\lambda=0$ is Harris-Foulkes and $\lambda=1$ is Kohn-Sham. Since $B$ is common, $E_\lambda-E_{\rm HF}=E_{\rm Hxc}[n_\lambda]-E_{\rm Hxc}[n_{\rm in}]-\lambda\langle V_{\rm in},\rho\rangle$. This is the Taylor remainder of $E_{\rm Hxc}$ about $n_{\rm in}$ beyond the linear term, $\tfrac12\lambda^2\langle\rho,K\rho\rangle+O(\rho^3)$. The Hartree part is quadratic and contributes exactly $\lambda^2E'_{\rm H}[\rho]\ge0$. With $\rho=s\Delta+O(s^2)$,

$$E_\lambda-E_0=\tfrac12s^2\big[\langle\delta_{\rm in},K\Delta\rangle+\lambda^2\langle\Delta,K\Delta\rangle\big]+O(s^3).\tag{38}$$

At $\lambda=1$ the two brackets add, because $\delta_{\rm in}+\Delta=\delta_{\rm out}$:

$$E_{\rm KS}-E_0=\tfrac12s^2\langle\delta_{\rm out},K\Delta\rangle+O(s^3).\tag{39}$$

Equations (37) and (39) differ only in which deviation stands on the left. The difference $E_{\rm KS}-E_{\rm HF}=\tfrac12\langle\rho,K\rho\rangle$ at leading order involves only the residual and the kernel. At this order the kernel may be taken at $n_{\rm in}$, so a program can estimate the difference without knowing $n_0$.

### What is bounded and what is not

The output orbitals are orthonormal and lie in the basis, so they are an allowed argument of the direct form, and $E_{\rm KS}=E_{\rm dir}[\{c_{\rm out}\}]\ge E_0$ for every $V_{\rm in}$, at any distance from self-consistency. The inequality assumes that the self-consistent solution used as reference is the global minimum. For a local minimum it holds in a neighbourhood. It is a bound on $E_0$ of the same basis, grid, mesh and functional.

Harris-Foulkes has no such argument, because $n_{\rm in}$ and $B$ do not belong to one set of orbitals. Expanding $\Delta$ in (37) with (32),

$$\langle\delta_{\rm in},K\Delta\rangle=\langle K\delta_{\rm in},\chi_0K\delta_{\rm in}\rangle-\langle\delta_{\rm in},K\delta_{\rm in}\rangle.\tag{40}$$

The first term is never positive, because $\chi_0$ is negative semidefinite. If $\langle\delta_{\rm in},K\delta_{\rm in}\rangle>0$, as in a pure Hartree theory, $E_{\rm HF}$ lies below $E_0$ at this order. If that bracket is negative and larger in size than the first term, $E_{\rm HF}$ lies above $E_0$. If directions of both kinds exist, the self-consistent point is a saddle of $E_{\rm HF}$ as a function of $n_{\rm in}$, and $E_{\rm HF}$ can be neither minimized nor maximized to find it.

The case of a single mode makes the signs explicit. Suppose $\chi_0K\delta_{\rm in}=\mu\,\delta_{\rm in}$ with real $\mu$, and let $\mathcal K=\langle\delta_{\rm in},K\delta_{\rm in}\rangle$. Then $\delta_{\rm out}=\mu\delta_{\rm in}$, $\Delta=(\mu-1)\delta_{\rm in}$, and

$$E_{\rm HF}-E_0=\tfrac12s^2(\mu-1)\mathcal K,\qquad E_{\rm KS}-E_0=\tfrac12s^2\mu(\mu-1)\mathcal K.\tag{41}$$

The product $\mu\mathcal K=\langle K\delta_{\rm in},\chi_0K\delta_{\rm in}\rangle$ is negative whenever the output responds at all, that is for $\mu\ne0$. For $\mu\ne0$ the density, and hence the occupied subspace, changes at first order in $s$. At a minimum where the second derivative of $E_{\rm dir}$ with respect to such changes is positive definite, $E_{\rm KS}-E_0>0$ at second order for every such mode, which forces $\mu<1$. This excludes the eigenvalue one, as was assumed after (34). It follows that $E_{\rm HF}-E_0$ has the sign of $-\mathcal K$, and that the ratio of the Kohn-Sham error to the Harris-Foulkes error is $\mu$. For a strongly screened mode, $\mu<-1$, Harris-Foulkes is the closer estimate. For a mode to which the electrons barely respond, $|\mu|\ll1$, Kohn-Sham is much closer, because the output has already lost the error of the input. The mean of the two is $\tfrac14s^2(\mu^2-1)\mathcal K$, which for $\mathcal K\ne0$ vanishes only at $\mu=-1$. More generally the value of $\lambda$ that cancels (38) is $\lambda^2=1/(1-\mu)$ and depends on the mode, so no fixed $\lambda$ removes the second-order error.

The sign of $\mathcal K$ can be read off in the uniform gas with exchange only. There $n=k_F^3/3\pi^2$, so $v_{\rm x}=-k_F/\pi$ and $f_{\rm x}=v_{\rm x}/3n=-\pi/k_F^2$. A density wave of wave number $q$ has $K(q)=4\pi/q^2-\pi/k_F^2$, positive for $q<2k_F$ and negative for $q>2k_F$. The local approximation keeps $f_{\rm xc}$ independent of $q$ while the Hartree part falls off, so in that model short waves always end with $K<0$.

### Conditions under which the results fail

Equations (33) and (36) rely on $V$ being the derivative of the $E_{\rm Hxc}$ that is evaluated. Suppose the Hamiltonian uses $\tilde V[n]=V[n]+W$, for instance from a different parametrization. If the cycle converges, its fixed point $\tilde n$ in general differs from $n_0$. Equation (25) still holds with $V_{\rm in}=\tilde V$, so $E_{\rm KS}$ remains an upper bound. Its first-order change about $\tilde n$ is $\langle\tilde n,\delta\tilde V\rangle-\langle\delta\tilde V,\tilde n\rangle-\langle\tilde V,\delta n_{\rm out}\rangle+\langle V,\delta n_{\rm out}\rangle=-\langle W,\delta n_{\rm out}\rangle$, so stationarity at the fixed point is lost unless this bracket vanishes for every response, as it does for a constant $W$, since $\delta n_{\rm out}$ carries no net charge. One modification is harmless for $E_{\rm KS}$: removing from $V$ the components that are not differences of basis vectors changes neither $H$ nor $\langle V_{\rm in},n_{\rm out}\rangle$. For $E_{\rm HF}$ it is harmless only if $n_{\rm in}$ and its variations have no such components. Otherwise the bracket $\langle V_{\rm in},n_{\rm in}\rangle$ must be formed with the full grid potential for the cancellation in (36) to occur.

If the diagonalization is incomplete and the $\epsilon_v$ are expectation values of $H$ in orthonormal trial vectors, (24) still holds, and $E_{\rm KS}$ computed with the density of those vectors is still a bound. In $E_{\rm HF}$ the trial vectors enter only through $B$, which is then too high by an amount of second order in their error.

If the gap between occupied and empty bands closes at one of the k points, denominators in (31) vanish and $B$ can have a kink where the levels cross, so the derivations of (30) to (41) do not apply. An overlap in energy between bands at different k points does no harm as long as the occupations at each point are held fixed, because (31) contains only differences at the same $\mathbf k$. Occupations that vary with the eigenvalues, as in Fermi-Dirac smearing, require an entropy term that is not derived here. The expansions also need $n_{\rm in}>0$ at every grid point and a three times differentiable $n\varepsilon_{\rm xc}(n)$. Since $f_{\rm x}\propto n^{-2/3}$, the range of $s$ over which the quadratic terms dominate can shrink when $\delta_{\rm in}$ is not small relative to $n_0$ in the low-density regions. Gradient-corrected functionals change (19) and (20) and are not treated. The statements of this section are derived above and are not among the numerical tests.

### The model crystal away from self-consistency

Two directions are used, $\delta_{\rm in}=n_0[\cos(\mathbf Q\cdot\mathbf r)-\bar c]$, with $\bar c$ fixed by zero net charge. The long wave has $\mathbf Q$ along the 8 bohr axis, $|\mathbf Q|=0.7854$ bohr$^{-1}$, and moves charge from one ion to the other. The short wave has index $(4,0,0)$ and $|\mathbf Q|=5.0265$ bohr$^{-1}$. Derivatives in $s$ are taken numerically from full diagonalizations with five-point differences of step 0.01, and are compared with (33) and (38) evaluated with the sum over states (31). The numerical check asserts agreement to $10^{-6}$ Ha for every slope and curvature in both directions.

For the long wave $X=-0.2832428$ Ha and $Y=+0.1739231$ Ha. Then $X+Y=-0.1093196$ Ha and $X-Y=-0.4571659$ Ha, which are the slopes found for (out,in,out) and (out,out,in). The value of $X+Y$ is also tested against (35). The slopes of (in,in,in) and (in,out,out) are zero within the tolerance. The member with the exact Hartree part has the smallest of the six nonzero slopes, yet it is still 39 percent of the all-output slope.

The brackets for the long wave are $\langle\delta_{\rm in},K\delta_{\rm in}\rangle=+0.113589$, $\langle\delta_{\rm in},K\Delta\rangle=-0.246650$ and $\langle\Delta,K\Delta\rangle=+0.537134$ Ha. By (38) the curvature $d^2E_\lambda/ds^2$ is $-0.24665$ Ha at $\lambda=0$, $-0.246650+0.25\times0.537134=-0.11237$ Ha at $\lambda=0.5$, and $-0.246650+0.537134=+0.29048$ Ha at $\lambda=1$. The first term of (40) is $-0.246650+0.113589=-0.133061$ Ha, negative as required. In these energy brackets the direction behaves almost as a single mode (that $\delta_{\rm out}$ is close to a multiple of $\delta_{\rm in}$ point by point is not implied): $\mu$ estimated from $-0.133061/0.113589$ is $-1.17$, and from the ratio of curvatures, $0.29048/(-0.24665)$, it is $-1.18$.

For the short wave the same brackets are $-0.078810$, $+0.078803$ and $-0.078790$ Ha. The Harris-Foulkes curvature is $+0.0788$ Ha, of the opposite sign to the long wave, which establishes the saddle in this model. The Kohn-Sham curvature is positive and very small, $1.25\times10^{-5}$ Ha, and the first term of (40) is only about $-8\times10^{-6}$ Ha (the rounded brackets above fix it only to about $10^{-6}$ Ha), so the output hardly responds. Part of this may belong to the basis. Here $G_{\max}=\sqrt{12}=3.46$ bohr$^{-1}$ is smaller than $|\mathbf Q|$, so a potential component at exactly $\mathbf Q$ connects two basis vectors only if each has length at least $5.027-3.464=1.56$ bohr$^{-1}$. That a larger cutoff would increase the response while leaving the sign of the Harris-Foulkes curvature unchanged is a conjecture, since no other cutoff was run.

The scan along the long wave gives the errors relative to $E_0$, in mHa.

| $s$ | KS | HF | all-output |
|---|---|---|---|
| 0.2 | +5.141 | −4.856 | −59.63 |
| 0.1 | +1.374 | −1.226 | −29.19 |
| 0.05 | +0.354 | −0.308 | −14.39 |

At $s=0.05$ the leading terms predict $\tfrac12(0.05)^2(290.48)=+0.363$, $\tfrac12(0.05)^2(-246.65)=-0.308$ and $0.05(-283.24)=-14.16$ mHa. Halving $s$ from 0.1 to 0.05 divides the three errors by 3.88, 3.99 and 2.03, close to the limits 4, 4 and 2. The Kohn-Sham error lies 2.6 percent below its quadratic estimate at $s=0.05$, the remainder being of higher order in $s$. To bring the all-output error down to the 0.35 mHa that $E_{\rm KS}$ has at $s=0.05$, the amplitude would have to fall to about $0.354/283=0.0012$, some forty times smaller.

The last run starts from the Gaussian pseudo-atom density and mixes linearly, $n_{\rm in}\to n_{\rm in}+0.5\,(n_{\rm out}-n_{\rm in})$. The errors relative to $E_0$ are again in mHa.

| iteration | KS | HF | all-output |
|---|---|---|---|
| 1 | +30.85 | −34.06 | −167.5 |
| 2 | +0.142 | +1.557 | +8.23 |
| 3 | +0.0406 | +0.528 | +6.07 |
| 4 | +0.0111 | +0.172 | +2.15 |
| 5 | +0.0034 | +0.053 | +0.91 |

The Kohn-Sham entries are all positive, and this bound is asserted at every input density used. In the first iteration the two stationary forms bracket $E_0$ almost symmetrically. From the second iteration on, Harris-Foulkes changes sign and lies above both $E_0$ and $E_{\rm KS}$, with an error 11 to 16 times that of $E_{\rm KS}$. The pair of values therefore does not bracket the answer, and their mean is worse than $E_{\rm KS}$ alone. The all-output form also changes sign and is still 0.91 mHa off when $E_{\rm KS}$ is within 0.004 mHa.

A single-mode argument suggests the reason. By (32), one mixing step multiplies a mode by $1+0.5(\mu-1)$. For $\mu\approx-1.17$, as in the long wave, the factor is about $-0.09$, so a charge-transfer error of that kind is nearly removed in one step. Modes with small positive $\mu$ have $\mathcal K<0$, are multiplied by $0.5+0.5\mu$, slightly more than one half, per step, and by (41) give a positive Harris-Foulkes error, a Kohn-Sham error smaller by the factor $\mu$, and a ratio of successive second-order errors somewhat above 0.25. The observed Harris-Foulkes ratios are 0.34, 0.33 and 0.31. The input error was not decomposed into modes, so this assignment is a conjecture. It agrees with the signs in the table, but a single mode does not account for the sizes: the Kohn-Sham to Harris-Foulkes ratios of 1/11 to 1/16 would require $\mu$ of about 0.09 to 0.06 and hence successive ratios of about 0.30 to 0.28, below those observed. The ratios in the table should therefore not be read as eigenvalues of $\chi_0K$. Several modes may contribute, and the early iterations may contain errors beyond second order.

## Values computed for the example and the checks

```
cell [5.  5.5 8. ] bohr, volume 220.0 bohr^3, electrons 2
ion 1: tau [0.5 0.5 0.5] bohr, Z 1, rc 0.8 bohr, C -0.5 Ha, alpha -0.010662 Ha bohr^3
ion 2: tau [2.  1.5 3.5] bohr, Z 1, rc 0.6 bohr, C -1.0 Ha, alpha -1.139969 Ha bohr^3
projector on ion 1: radius 0.7 bohr, strength 0.5 Ha
cutoff 6.0 Ha, grid (13, 15, 19), plane waves per k [155, 155, 155, 155], k weight 0.25
pseudo-atom widths [1.2 1. ] bohr: real space -0.952665590 Ha, momentum space -0.952665590 Ha
kappa [0.1  0.14 0.18 0.22 0.26] 1/bohr: limit -0.88115501 Ha, momentum space -0.88115500 Ha
divergent piece 2 pi N^2/(vol kappa^2) at kappa 0.10: 11.42397 Ha
occupied eigenvalues (Ha): -0.149408 -0.149006 -0.149094 -0.148881
gap on the mesh 0.16384 Ha; density min 0.00187, max 0.10189 bohr^-3
kinetic T: 0.43573306 Ha
nonlocal: 0.04619242 Ha
local': -0.43385525 Ha
Hartree': 0.12231849 Ha
xc: -0.45356237 Ha
alpha term: -0.01046028 Ha
Ewald: -0.55915797 Ha
direct total E0: -0.85279189 Ha = -23.20565 eV
band sum -0.29819479 Ha, int v_xc n -0.59090201 Ha, E_xc - int v_xc n 0.13733964 Ha
eigenvalue-sum total: -0.85279189 Ha
random orbital step +-0.001: rise 7.1048e-06, 7.1049e-06 Ha
shift of V_in by 0.3 Ha moves band sum by 0.600000 Ha
long wave, index (0, 0, 1), |Q| 0.7854 1/bohr, step 0.01
  slope abc=iii: numerical +0.0000000 Ha, formula +0.0000000 Ha
  slope abc=iio: numerical +0.1739231 Ha, formula +0.1739231 Ha
  slope abc=ioi: numerical -0.1739231 Ha, formula -0.1739231 Ha
  slope abc=ioo: numerical -0.0000000 Ha, formula +0.0000000 Ha
  slope abc=oii: numerical -0.2832428 Ha, formula -0.2832428 Ha
  slope abc=oio: numerical -0.1093196 Ha, formula -0.1093196 Ha
  slope abc=ooi: numerical -0.4571659 Ha, formula -0.4571659 Ha
  slope abc=ooo: numerical -0.2832428 Ha, formula -0.2832428 Ha
  d_in K d_in +0.113589, d_in K D -0.246650, D K D +0.537134 Ha
  curvature lam=0.0: numerical -0.2466495 Ha, formula -0.2466495 Ha
  curvature lam=0.5: numerical -0.1123661 Ha, formula -0.1123661 Ha
  curvature lam=1.0: numerical +0.2904844 Ha, formula +0.2904844 Ha
short wave, index (4, 0, 0), |Q| 5.0265 1/bohr, step 0.01
  d_in K d_in -0.078810, d_in K D +0.078803, D K D -0.078790 Ha
  curvature lam=0.0: numerical +0.0788026 Ha, formula +0.0788026 Ha
  curvature lam=0.5: numerical +0.0591051 Ha, formula +0.0591051 Ha
  curvature lam=1.0: numerical +0.0000125 Ha, formula +0.0000125 Ha
errors E - E0, long-wave scan
  s=0.2: KS +5.14144, HF -4.85649, all-out -59.63122 mHa
  s=0.1: KS +1.37350, HF -1.22625, all-out -29.18969 mHa
  s=0.05: KS +0.35363, HF -0.30761, all-out -14.39364 mHa
errors E - E0, linear mixing 0.5 from the pseudo-atom density
  iteration 1: KS +30.84702, HF -34.05967, all-out -167.48663 mHa
  iteration 2: KS +0.14195, HF +1.55702, all-out +8.23347 mHa
  iteration 3: KS +0.04061, HF +0.52838, all-out +6.07118 mHa
  iteration 4: KS +0.01108, HF +0.17220, all-out +2.15477 mHa
  iteration 5: KS +0.00339, HF +0.05326, all-out +0.91026 mHa
```
